# Appendix: Surface-potential accuracy for an attoampere off current in a charge-sheet model

## Problem

An n-channel indium gallium zinc oxide (IGZO) transistor is described by the charge-sheet core of the compact model HiSIM. The core obtains the drain current from the surface potentials $\psi_0$ at the source end and $\psi_L$ at the drain end. The model has to reproduce an off current of 10⁻¹⁸ A.

**Conventions.** The coordinate $y$ runs from source ($y=0$) to drain ($y=L$), and the drain current $I$ is positive when electrons move from source to drain. Terminal voltages are referred to the source. The potential $\psi$ is referred to the neutral body at $V_{bs}=0$, so the band bending is $\varphi=\psi-V_{bs}$. The effective gate voltage is $V_g'=V_{gs}-V_{fb}$, with $V_{fb}$ the flat-band voltage. The thermal voltage is $v_t=k_BT/q$.

**Body.** The IGZO layer is replaced by an equivalent semi-infinite body. It holds fixed negative charges of uniform density $N$, which mobile positive charges in equilibrium with the body terminal compensate in the neutral region. This body and the values marked "assumed" belong to the model, and so do the results.

| Quantity | Value | Status |
|---|---|---|
| Temperature $T$ | 300 K | given |
| Channel length $L$ | 500 nm | given |
| Channel width $W$ | 1000 nm | given |
| Gate insulator thickness $t_{ox}$ | 10 nm | given |
| Effective gate voltage $V_g'$ in the off state | 0.7 V | given |
| Body voltage $V_{bs}$ | −0.2 V | given |
| Electron mobility $\mu$ | 10 cm²/(V s) | assumed |
| Relative permittivity of the insulator | 4 | assumed |
| Relative permittivity of the body | 10 | assumed |
| Fixed charge density $N$ | 10¹⁷ cm⁻³ | assumed |

The drain bias is taken to be high enough for the electron charge at the drain end to be set to zero.

1. Derive the current as a function of $\psi_0$ and $\psi_L$.
2. Find the difference $D=\psi_L-\psi_0$ that corresponds to the off current.
3. Find the largest error allowed in each potential if the current is to be correct within 1 %, first for independent errors and then for an error common to both ends.
4. Decide whether an error bound of 10⁻¹² V on each potential suffices, and whether the potentials may be stored with significands of 24 or 53 bits.

## Solution

### 1. The current equation

**Body charge.** Let $x$ be the depth below the surface and $\epsilon$ the permittivity of the body. With Boltzmann statistics for the mobile positive charges, Poisson's equation for the local band bending $\phi(x)$ is

$$\frac{d^2\phi}{dx^2}=\frac{qN}{\epsilon}\left(1-e^{-\phi/v_t}\right).$$

The electrons form a sheet of zero thickness at the surface and do not enter this equation. Multiplication by $2\,d\phi/dx$ and integration from the neutral body, where $\phi$ and its slope vanish, to the surface gives the field $E$ just below the sheet:

$$E^2=\frac{2qNv_t}{\epsilon}\left(\frac{\varphi}{v_t}-1+e^{-\varphi/v_t}\right).$$

In depletion the exponential is dropped. By Gauss's law the magnitude of the body charge per area is then

$$\epsilon E=c\sqrt{u},\qquad c=\sqrt{2q\epsilon Nv_t},\qquad u=\frac{\psi-V_{bs}}{v_t}-1 .$$

**Electron charge.** Let $q_i$ be the magnitude of the electron charge per area. Gauss's law across the insulator, with $C_{ox}=\epsilon_{ox}/t_{ox}$ and no charge trapped at the interface, gives

$$q_i(\psi)=C_{ox}(V_g'-\psi)-c\sqrt{u}.$$

**Transport.** Drift and diffusion, with constant mobility and the Einstein relation, add up to

$$I=\mu W\left(q_i\frac{d\psi}{dy}-v_t\frac{dq_i}{dy}\right).$$

In the steady state and without recombination, $I$ does not depend on $y$. Integration over the channel gives

$$\frac{IL}{\mu W}=\int_{\psi_0}^{\psi_L}q_i\,d\psi-v_t\left[q_i(\psi_L)-q_i(\psi_0)\right].$$

Since $d\psi=v_t\,du$, the integral of $c\sqrt u$ is $\tfrac23cv_t(u_L^{3/2}-u_0^{3/2})$. The diffusion term contributes $v_tC_{ox}D+cv_t(u_L^{1/2}-u_0^{1/2})$. The sum is

$$\begin{aligned}I=\mu\frac WL\Big\{&C_{ox}\Big[(V_g'+v_t)D-\tfrac12(\psi_L^2-\psi_0^2)\Big]\\&-\tfrac23cv_t\left(u_L^{3/2}-u_0^{3/2}\right)+cv_t\left(u_L^{1/2}-u_0^{1/2}\right)\Big\}.\end{aligned}$$

**Factored form.** Each difference in the braces contains $D$. With $u_L-u_0=D/v_t$,

$$I=\mu\frac WL D\left\{C_{ox}\left[V_g'+v_t-\frac{\psi_L+\psi_0}2\right]-\frac{2c}{3}\,\frac{u_L+\sqrt{u_Lu_0}+u_0}{\sqrt{u_L}+\sqrt{u_0}}+\frac{c}{\sqrt{u_L}+\sqrt{u_0}}\right\}.$$

The current is therefore $D$ times a factor that stays finite as $D\to0$.

### 2. The potential difference in the off state

**Weak-inversion limit.** The derivative of the current equation with respect to $\psi_L$, multiplied by $L/(\mu W)$, is $g(\psi_L)$ with

$$g(\psi)=q_i(\psi)+nC_{ox}v_t,\qquad n=1+\frac{c}{2C_{ox}v_t\sqrt u}.$$

Hence $IL/(\mu W)=\int_{\psi_0}^{\psi_L}g\,d\psi$. In weak inversion $q_i\ll nC_{ox}v_t$. If also $D\ll v_t$ and $u$ is well above 1, $n$ is constant over the interval to leading order, and

$$D=\frac{IL}{\mu WC_{ox}nv_t}.$$

**Drain-end potential.** The condition $q_i(\psi_L)=0$ is a quadratic equation for $\sqrt{u_L}$. With $a=c/C_{ox}$ its positive root is

$$\sqrt{u_L}=\frac{-a+\sqrt{a^2+4v_t(V_g'-V_{bs}-v_t)}}{2v_t},\qquad \psi_L=V_{bs}+v_t(1+u_L).$$

**Numbers.** The data give in turn:

- $v_t$ = 0.0259 V
- $C_{ox}$ = 0.00354 F/m²
- $c$ = 2.71 × 10⁻⁴ C/m²
- $a$ = 0.0765 V
- $\sqrt{u_L}$ = 4.52, so $u_L$ = 20.4
- $\psi_L$ = 0.354 V
- $n$ = 1 + 0.0765 V / (2 × 0.0259 V × 4.52) = 1.33

The dropped exponential $e^{-\varphi/v_t}$ is 4.88 × 10⁻¹⁰ at this band bending, to be compared with the retained $u_L$.

The numerator of $D$ is

$IL$ = 10⁻¹⁸ A × 5.00 × 10⁻⁷ m = 5.00 × 10⁻²⁵ A m.

The denominator is

$\mu WC_{ox}nv_t$ = 0.00100 m²/(V s) × 1.00 × 10⁻⁶ m × 0.00354 F/m² × 1.33 × 0.0259 V = 1.22 × 10⁻¹³ A m/V.

Their quotient is

**$D$ = 4.11 × 10⁻¹² V.**

**Check of the premise.** Because $q_i(\psi_L)=0$, the source-end charge is $q_i(\psi_0)=nC_{ox}D$ to leading order, which is 1.93 × 10⁻¹⁴ C/m². Its ratio to $nC_{ox}v_t$ is $D/v_t$ = 1.59 × 10⁻¹⁰, so the weak-inversion condition is met.

### 3. The allowed errors

**Independent errors.** Let the computed potentials be $\psi_0+\delta_0$ and $\psi_L+\delta_L$. To first order the current changes by

$$\delta I=\mu\frac WL\left[g(\psi_L)\delta_L-g(\psi_0)\delta_0\right].$$

At both ends $g$ equals $nC_{ox}v_t$ to leading order, so that

$$\frac{\delta I}{I}=\frac{\delta_L-\delta_0}{D}.$$

If each error is bounded by $e$ in magnitude, the worst case has opposite signs and gives $|\delta I|/I=2e/D$. A relative tolerance $r$ on the current therefore requires

$$e\le\frac{rD}{2}.$$

For $r$ = 1 % this is

**$e_{max}$ = 0.0100 × 4.11 × 10⁻¹² V / 2 = 2.06 × 10⁻¹⁴ V.**

**Common error.** If both ends carry the same error $\delta$, $D$ is unchanged and the current responds through the slope of $g$:

$$\frac{\delta I}{I}=\delta\,\frac{g'(\psi_L)}{g(\psi_L)}=-\frac{\delta}{v_t}\left(1+\frac{a}{4nv_tu_L^{3/2}}\right).$$

The same tolerance $r$ now allows

$$|\delta|\le\frac{rv_t}{1+a/(4nv_tu_L^{3/2})},$$

which is 2.57 × 10⁻⁴ V. This is 1.25 × 10¹⁰ times the bound for independent errors. The strict requirement thus falls on the difference of the potentials, and a common offset is tolerated far more readily.

### 4. Solver bound and number format

**Solver bound.** With errors of up to 10⁻¹² V in each potential, the relative error of the current can reach

$2e/D$ = 2 × 10⁻¹² V / 4.11 × 10⁻¹² V = 48.6 %.

This exceeds the tolerance of 1 %, so the bound does not suffice. It has to be tightened by a factor of at least 48.6.

**Number format.** Both potentials lie between 0.25 V and 0.5 V, two successive powers of two. If they are stored in volts as binary floating-point numbers with a significand of $p$ bits, neighbouring numbers in this range are $h=2^{-1-p}$ V apart. Rounding to the nearest number moves each potential by at most $h/2$, and hence their difference by at most $h$.

- For $p$ = 53, $h$ = 5.55 × 10⁻¹⁷ V. The relative error of the current from this rounding is at most $h/D$ = 1.35 × 10⁻⁵, which is within the tolerance.
- For $p$ = 24, $h$ = 2.98 × 10⁻⁸ V, which is larger than $D$. The two stored potentials are then either equal or one spacing apart. Their difference is either zero or 7240 times the correct $D$, so this format cannot represent the off current through $\psi_0$ and $\psi_L$.

## Result

The off current of 10⁻¹⁸ A corresponds to a surface-potential difference of 4.11 × 10⁻¹² V between the channel ends. A current correct within 1 % requires independent errors of at most 2.06 × 10⁻¹⁴ V in each potential. At fixed $n$, temperature and geometry, both values are proportional to the current, so an off current ten times smaller demands potentials ten times more accurate.

The premises are a long channel with constant mobility, nondegenerate electrons in a charge sheet, a uniform depleted body without interface traps, and weak inversion along the whole channel.